# Collapse of a Hollow Single-Element Nanoshell by Vacancy Diffusion: test program

```python
# Result under test: a hollow single-element shell (inner radius a, outer radius b)
# closes by vacancy diffusion from its cavity to its outer surface. For beta << a,
#   t_collapse = R^3 G(s) / (D beta),  s = a/b at the start,  R^3 = b^3 - a^3,
# with beta = 2 gamma Omega / kT, gamma = surface energy, Omega = atomic volume,
# D = (vacancy diffusivity) * (flat-surface vacancy site fraction c0).
# The full Gibbs-Thomson exponentials give a shorter time and a size exponent above 3.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import gammaln


def shape_G(s):
    q = 1 + s + s * s
    return (0.5 * np.log(1 + s) - np.log(1 - s) / 18
            - 2 * np.log(q) / 9 - s / (3 * q))


def shape_H(s):
    f = lambda u: u * (1 - u)**2 * (1 - u**3)**(-5 / 3) / (1 + u)
    return quad(f, 0, s, epsabs=0, epsrel=1e-10)[0]


def time_linear(a0, b0, beta, D, a_end=0.0):
    """Quadrature over cavity radius, linearized surface concentrations."""
    vol = b0**3 - a0**3

    def f(a):
        b = (vol + a**3)**(1 / 3)
        return a * a * (b - a) / ((a + b) * D * beta)
    return quad(f, a_end, a0, epsabs=0, epsrel=1e-10, limit=300)[0]


def time_full(a0, b0, beta, D, a_end=0.0):
    """Quadrature over cavity radius, full exponential concentrations."""
    vol = b0**3 - a0**3

    def f(a):
        b = (vol + a**3)**(1 / 3)
        p, q = beta / a, beta / b
        return a * (b - a) / (b * D) * np.exp(-p) / (-np.expm1(-p - q))
    return quad(f, a_end, a0, epsabs=0, epsrel=1e-10, limit=300)[0]


def size_exponent(a0, b0, beta, D):
    up = time_full(1.01 * a0, 1.01 * b0, beta, D)
    down = time_full(a0 / 1.01, b0 / 1.01, beta, D)
    return np.log(up / down) / (2 * np.log(1.01))


# ---- Parameters: tungsten, rough typical values; lengths nm, energies eV
kB = const.k / const.e
lattice = 0.316
omega = lattice**3 / 2            # bcc: two atoms per cubic cell
gamma = 19.0                      # eV/nm^2
E_form, E_mig = 3.6, 1.8
D_pre = 1.0e13                    # nm^2/s
T = 2000.0
a0, b0 = 30.0, 60.0
kT = kB * T


def diffusivity(temp):
    return D_pre * np.exp(-(E_form + E_mig) / (kB * temp))


def capillary_length(temp):
    return 2 * gamma * omega / (kB * temp)


D, beta = diffusivity(T), capillary_length(T)
s0 = a0 / b0
R = (b0**3 - a0**3)**(1 / 3)

# ---- Test: Gibbs-Thomson law from a canonical sum over the vacancy number


def vacancy_fraction(radius, sign):
    """sign=-1: atoms fill a cavity; +1: atoms land outside; 0: flat surface."""
    atoms = 100000
    n = np.arange(0, 3000)
    cube = radius**3 + sign * 3 * n * omega / (4 * np.pi)
    area_change = 4 * np.pi * (cube**(2 / 3) - radius**2)
    log_w = (gammaln(atoms + n + 1) - gammaln(n + 1) - gammaln(atoms + 1)
             - 6.0 * n - gamma * area_change / kT)
    w = np.exp(log_w - log_w.max())
    mean = np.sum(n * w) / np.sum(w)
    return mean / (atoms + mean)


flat = vacancy_fraction(a0, 0)
ratio_in = vacancy_fraction(a0, -1) / flat
ratio_out = vacancy_fraction(b0, 1) / flat
assert abs(ratio_in / np.exp(beta / a0) - 1) < 3e-4
assert abs(ratio_out / np.exp(-beta / b0) - 1) < 3e-4

# ---- Test: time-dependent vacancy diffusion with two moving surfaces


def moving_surfaces(c0, cap, a_start, b_start, a_stop, cells=40):
    """Units with D = 1. Unknown u = r * c / c0 on a grid that follows the shell."""
    xi = np.linspace(0, 1, cells + 1)

    def rhs(t, y):
        a, b = y[0], y[1]
        h = (b - a) / cells
        u = np.concatenate(([a * np.exp(cap / a)], y[2:],
                            [b * np.exp(-cap / b)]))
        du_a = (-3 * u[0] + 4 * u[1] - u[2]) / (2 * h)
        du_b = (3 * u[-1] - 4 * u[-2] + u[-3]) / (2 * h)
        v_a = (du_a / a - u[0] / a**2) / (1 - c0 * u[0] / a)
        v_b = (du_b / b - u[-1] / b**2) / (1 - c0 * u[-1] / b)
        grid_v = (1 - xi) * v_a + xi * v_b
        du = ((u[2:] - 2 * u[1:-1] + u[:-2]) / (h * h * c0)
              + grid_v[1:-1] * (u[2:] - u[:-2]) / (2 * h))
        return np.concatenate(([v_a, v_b], du))

    def reached(t, y):
        return y[0] - a_stop
    reached.terminal = True
    r = a_start + xi * (b_start - a_start)
    start = np.concatenate(([a_start, b_start], r[1:-1]))
    sol = solve_ivp(rhs, (0, 10), start, method="BDF", events=reached,
                    rtol=1e-7, atol=1e-10)
    assert sol.status == 1
    return sol.t_events[0][0], sol.y_events[0][0][1]


quasi = time_full(0.5, 1.0, 0.1, 1.0, a_end=0.25)
b_expected = (1 - 0.5**3 + 0.25**3)**(1 / 3)
pde_error = []
for c0_test in (4e-3, 1e-3):
    t_pde, b_pde = moving_surfaces(c0_test, 0.1, 0.5, 1.0, 0.25)
    pde_error.append(t_pde / quasi - 1)
    assert abs(b_pde / b_expected - 1) < c0_test
assert abs(pde_error[1]) < 5e-3
assert 3 < pde_error[0] / pde_error[1] < 5     # error is first order in c0

# ---- Tests: closed shape function, partial collapse and limits
for s in (0.1, 0.5, 0.8, 0.95):
    direct = time_linear(s, 1.0, 1.0, 1.0)
    assert abs(direct / ((1 - s**3) * shape_G(s)) - 1) < 1e-7
a_mid = 10.0
b_mid = (R**3 + a_mid**3)**(1 / 3)
part = R**3 / (D * beta) * (shape_G(s0) - shape_G(a_mid / b_mid))
assert abs(time_linear(a0, b0, beta, D, a_end=a_mid) / part - 1) < 1e-7
assert abs(time_linear(1e-3, 1.0, 1.0, 1.0) / (1e-9 / 3) - 1) < 3e-3
thin = 1e-3
thin_law = thin / 6 * (np.log(1 / thin) + 9 * np.log(2) - 4 * np.log(3) - 2)
assert abs(time_linear(1 - thin, 1.0, 1.0, 1.0) / thin_law - 1) < 5e-3

# ---- Test: longest-lived ratio at fixed outer radius
best = minimize_scalar(lambda s: -(1 - s**3) * shape_G(s),
                       bounds=(0.3, 0.98), method="bounded")
s_best, top = best.x, time_linear(best.x, 1.0, 1.0, 1.0)
for other in (s_best - 0.03, s_best + 0.03, 0.3, 0.98):
    assert time_linear(other, 1.0, 1.0, 1.0) < top

# ---- Tests: first finite-size correction and local size exponent
G0, H0 = shape_G(s0), shape_H(s0)
small = 0.002 * R
gap = time_linear(a0, b0, small, 1.0) - time_full(a0, b0, small, 1.0)
assert abs(gap / (R**2 * H0 / 2) - 1) < 0.02
big = 20.0
excess = size_exponent(big * a0, big * b0, beta, D) - 3
assert abs(excess / (beta * H0 / (2 * big * R * G0)) - 1) < 0.03

# ---- Worked example
t_cube = R**3 * G0 / (D * beta)
t_first = R**3 / (D * beta) * (G0 - beta * H0 / (2 * R))
t_full = time_full(a0, b0, beta, D)
assert t_full < t_cube
assert abs(t_first / t_full - 1) < 0.02

# ---- Sizes of neglected effects (rough inputs)
E_gb, gb_width = 3.9, 0.5
grain = b0 - a0
gb_ratio = np.exp((E_form + E_mig - E_gb) / kT)
gb_speedup = 1 + 2 * gb_width / grain * gb_ratio
pressure = 2 * gamma * (a0**2 + b0**2) / R**3
# Elastic check: radial stress A + B/r^3 with capillary loads; mean stress is A.
lame = np.linalg.solve([[1, a0**-3], [1, b0**-3]],
                       [2 * gamma / a0, -2 * gamma / b0])
assert abs(-lame[0] / pressure - 1) < 1e-9
relax_volume = 0.3 * omega
stress_effect = np.expm1(pressure * relax_volume / kT)
E_sub, attempt = 8.8, 1e13
evaporated = attempt * np.exp(-E_sub / kT) * omega**(1 / 3) * t_full
cavity_m3 = 4 / 3 * np.pi * (a0 * 1e-9)**3
gas_count = const.torr * cavity_m3 / (const.k * T)
c0_flat = np.exp(-E_form / kT)
transient = (b0 - a0)**2 * c0_flat / (np.pi**2 * D)
last_nm = time_full(1.0, (R**3 + 1)**(1 / 3), beta, D) / t_full

print("TUNGSTEN SHELL, rough typical parameters")
print(f"lattice parameter {lattice:.3f} nm, atomic volume {omega:.5f} nm^3")
print(f"surface energy {gamma:.1f} eV/nm^2")
print(f"vacancy formation {E_form:.1f} eV, migration {E_mig:.1f} eV")
print(f"diffusion prefactor {D_pre:.1e} nm^2/s")
print(f"temperature {T:.0f} K, kT {kT:.4f} eV")
print(f"D {D:.4f} nm^2/s, beta {beta:.3f} nm")
print(f"inner radius {a0:.1f} nm, outer radius {b0:.1f} nm, s {s0:.2f}")
print(f"final solid radius R {R:.3f} nm = {10 * R:.2f} angstrom")
print(f"vacancy ratio c/c0: inner {np.exp(beta / a0):.4f}, "
      f"outer {np.exp(-beta / b0):.4f}")
print(f"same from canonical sum: {ratio_in:.4f}, {ratio_out:.4f}")
print(f"G(s) {G0:.6f}, H(s) {H0:.6f}, beta/R {beta / R:.4f}")
print(f"collapse time, cube law {t_cube:.0f} s")
print(f"collapse time, first correction {t_first:.0f} s")
print(f"collapse time, full law {t_full:.0f} s = {t_full / 3600:.2f} h")
print("PATH (full law): inner nm, outer nm, elapsed s")
for a in (30.0, 25.0, 20.0, 10.0, 5.0):
    b = (R**3 + a**3)**(1 / 3)
    print(f"  {a:5.1f} {b:7.3f} {t_full - time_full(a, b, beta, D):8.0f}")
print("SIZE at s=0.5: outer nm, full s, full/cube law, local exponent")
for b in (15.0, 30.0, 60.0, 120.0, 240.0):
    tf = time_full(s0 * b, b, beta, D)
    tl = time_linear(s0 * b, b, beta, D)
    n_loc = size_exponent(s0 * b, b, beta, D)
    print(f"  {b:5.0f} {tf:11.1f} {tf / tl:7.4f} {n_loc:7.4f}")
print("TEMPERATURE, 30/60 nm shell: K, full-law time s")
for temp in (1600.0, 1800.0, 2000.0, 2200.0):
    tt = time_full(a0, b0, capillary_length(temp), diffusivity(temp))
    print(f"  {temp:5.0f} {tt:.3e}")
print(f"longest-lived s at fixed outer radius (cube law) {s_best:.3f}")
print(f"its time over b^3/(D beta) {top:.5f}; "
      f"at s=0.5 {(1 - s0**3) * G0:.5f}")
print("MOVING-SURFACE TEST: relative time error")
print(f"  c0=0.004: {pde_error[0]:.5f}; c0=0.001: {pde_error[1]:.5f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"boundary energy {E_gb:.1f} eV, width {gb_width:.1f} nm, "
      f"grain {grain:.0f} nm")
print(f"speed-up by grain boundaries, if prefactors are equal: {gb_speedup:.0f} times")
print(f"capillary pressure in shell {pressure:.3f} eV/nm^3")
print(f"its effect on D, for 0.3 atomic volume {100 * stress_effect:.1f} %")
print(f"time factor per 0.1 eV activation error {np.exp(0.1 / kT):.2f}")
print(f"sublimation energy {E_sub:.1f} eV, attempt rate {attempt:.0e} 1/s")
print(f"evaporated thickness, low estimate omitting entropy gain: {evaporated:.1e} nm")
print(f"gas molecules in cavity at 1 Torr {gas_count:.2f}")
print(f"flat-surface vacancy fraction {c0_flat:.1e}")
print(f"vacancy transient {transient:.1e} s")
print(f"share of time spent below 1 nm inner radius {last_nm:.1e}")
print("all tests passed")
```

Running it gives:

```
TUNGSTEN SHELL, rough typical parameters
lattice parameter 0.316 nm, atomic volume 0.01578 nm^3
surface energy 19.0 eV/nm^2
vacancy formation 3.6 eV, migration 1.8 eV
diffusion prefactor 1.0e+13 nm^2/s
temperature 2000 K, kT 0.1723 eV
D 0.2469 nm^2/s, beta 3.479 nm
inner radius 30.0 nm, outer radius 60.0 nm, s 0.50
final solid radius R 57.388 nm = 573.88 angstrom
vacancy ratio c/c0: inner 1.1229, outer 0.9437
same from canonical sum: 1.1229, 0.9437
G(s) 0.021644, H(s) 0.047649, beta/R 0.0606
collapse time, cube law 4762 s
collapse time, first correction 4444 s
collapse time, full law 4449 s = 1.24 h
PATH (full law): inner nm, outer nm, elapsed s
   30.0  60.000        0
   25.0  58.928     1558
   20.0  58.186     2802
   10.0  57.489     4215
    5.0  57.401     4424
SIZE at s=0.5: outer nm, full s, full/cube law, local exponent
     15        55.9  0.7517  3.3028
     30       518.4  0.8709  3.1428
     60      4449.1  0.9343  3.0691
    120     36833.9  0.9669  3.0340
    240    299696.7  0.9834  3.0168
TEMPERATURE, 30/60 nm shell: K, full-law time s
   1600 8.824e+06
   1800 1.292e+05
   2000 4.449e+03
   2200 2.853e+02
longest-lived s at fixed outer radius (cube law) 0.800
its time over b^3/(D beta) 0.03699; at s=0.5 0.01894
MOVING-SURFACE TEST: relative time error
  c0=0.004: -0.00501; c0=0.001: -0.00126
NEGLECTED EFFECTS, rough inputs
boundary energy 3.9 eV, width 0.5 nm, grain 30 nm
speed-up by grain boundaries, if prefactors are equal: 202 times
capillary pressure in shell 0.905 eV/nm^3
its effect on D, for 0.3 atomic volume 2.5 %
time factor per 0.1 eV activation error 1.79
sublimation energy 8.8 eV, attempt rate 1e+13 1/s
evaporated thickness, low estimate omitting entropy gain: 7.5e-07 nm
gas molecules in cavity at 1 Torr 0.55
flat-surface vacancy fraction 8.5e-10
vacancy transient 3.1e-07 s
share of time spent below 1 nm inner radius 4.6e-06
all tests passed
```
